# Wavevector mismatch of a modulated Landau state in a periodic box

## The decision: tune the box, or make it long?

Before a phase-field calculation of a modulated ferroelectric is run, the length of the periodic box must be chosen. One may tune it to the modulation wavelength, or take a box of some twenty wavelengths and accept whatever mismatch results. The second choice costs at most about 0.25 percent of the energy gain that drives the modulation. Whether that is small enough depends on the energy being sought: 1 K below onset, in the example below, the same mismatch removes about 14 percent of the condensation energy.

## The model and its gain

Let $P(x)$ be one component of polarization, perpendicular to the modulation direction $x$. Then $\nabla\cdot\mathbf P=0$, and the wave carries no bound charge. The modulation direction is taken as fixed along one edge of the box. If the gradient terms are isotropic and the box is wide, a tilted wave may fit better, and the penalties below are then upper limits. The reduction can be large: for a box as wide as it is long in the direction perpendicular to both $x$ and $\mathbf P$, the worst penalty near twenty wavelengths falls from 0.26 to about 0.014 percent of the gain. The quadratic part of the energy density is

$$
f_2=\frac a2P^2-\frac g2(P')^2+\frac h2(P'')^2,\qquad g,h>0 .
$$

The negative term favours variation in space, and the last term stops the wavelength from shrinking to zero. Insert $P=P_1\cos qx$ and average over whole periods. Since $\langle\cos^2\rangle=\langle\sin^2\rangle=1/2$, we have $\langle P^2\rangle=P_1^2/2$, $\langle P'^2\rangle=q^2P_1^2/2$ and $\langle P''^2\rangle=q^4P_1^2/2$, so that

$$
\langle f_2\rangle=\frac{A(q)}4P_1^2,\qquad A(q)=a-gq^2+hq^4 .
$$

Setting $dA/dq^2=-g+2hq^2=0$ gives $q_0^2=g/(2h)$. Substitution gives

$$
A(q_0)=a-\frac{g^2}{2h}+\frac{g^2}{4h}=a-G,\qquad G=\frac{g^2}{4h}=hq_0^4 .
$$

Here $G$ is the net gradient gain: the lowering of the quadratic coefficient by both gradient terms together. The negative term alone contributes $gq_0^2=2G$, so a penalty quoted against that term is half as large.

Because $g=2hq_0^2$, the square can be completed:

$$
A(q)-A(q_0)=hq^4-2hq_0^2q^2+hq_0^4=h(q^2-q_0^2)^2 .
$$

Dividing by $G=hq_0^4$ gives the fractional penalty

$$
p=\left(\frac{q^2}{q_0^2}-1\right)^2 .
$$

## Leading order

Let the box length be $L=x\lambda_0$ with $\lambda_0=2\pi/q_0$; from here on $x$ denotes this dimensionless length. Periodicity permits $q=2\pi n/L$ with integer $n$, hence $q/q_0=n/x$. The quadratic energy is diagonal in these Fourier waves, so the lowest stiffness belongs to the best integer:

$$
p(x)=\min_n\left(\frac{n^2}{x^2}-1\right)^2 .
$$

Neighbouring wavevectors are $2\pi/L$ apart. The preferred one can therefore lie at most half a spacing, $\pi/L$, from the nearest allowed one. For a box of about $N$ wavelengths this means $|\delta q|/q_0\simeq1/(2N)$. With $q=q_0+\delta q$ and small $\delta q$, $q^2/q_0^2-1\simeq2\,\delta q/q_0$, and

$$
p_{\rm worst}\simeq4\left(\frac1{2N}\right)^2=\frac1{N^2}.
$$

For $N=20$ the mismatch is 2.5 percent and the penalty is $1/400=0.25$ percent of $G$.

This is a worst case over lengths near 20 wavelengths. A box of length $20\lambda_0$ fits twenty periods and has no penalty in this quadratic model.

## The first correction

To see how the penalty depends on length, put $x=N+\xi$ and keep $n=N$. For $|\xi|\ll N$,

$$
\frac{N^2}{x^2}=\left(1+\frac\xi N\right)^{-2}
=1-\frac{2\xi}N+\frac{3\xi^2}{N^2}+\cdots .
$$

Subtracting 1 and squaring gives

$$
p=\frac{4\xi^2}{N^2}\left(1-\frac{3\xi}N+\cdots\right).
$$

The correction is odd in $\xi$, so a box slightly too short costs more than one too long by the same amount. At $N=20$ and $\xi=\mp0.25$ the formula gives 0.0648 and 0.0602 percent. The direct search over integers gives 0.0649 and 0.0602 percent.

The worst length is where $n$ and $n+1$ periods cost the same. One wave then has $q<q_0$ and the other $q>q_0$, so equal penalties require

$$
1-\frac{n^2}{x^2}=\frac{(n+1)^2}{x^2}-1 .
$$

Therefore

$$
x^2=\frac{n^2+(n+1)^2}2=n^2+n+\frac12 .
$$

Half the difference of the two values of $q^2/q_0^2$ is the common mismatch, $(2n+1)/(2x^2)$. Moreover $(2n+1)^2=4n^2+4n+1=4x^2-1$. The penalty at a tie is thus

$$
p_{\rm tie}=\frac{(2n+1)^2}{4x^4}=\frac{4x^2-1}{4x^4}
=\frac1{x^2}-\frac1{4x^4}.
$$

Two ties lie close to $N\pm\tfrac12$. Taking $n=N-1$ or $n=N$ gives $x^2=N^2\mp N+\tfrac12$, with the upper sign for the shorter box. Then

$$
\frac1{x^2}=\frac1{N^2}\left(1\mp\frac1N+\frac1{2N^2}\right)^{-1}
=\frac1{N^2}\left(1\pm\frac1N+O(N^{-2})\right).
$$

The term $-1/(4x^4)$ is smaller than $1/x^2$ by a factor of order $N^{-2}$ and does not enter at this order. Hence

$$
p_{\rm tie}=\frac1{N^2}\pm\frac1{N^3}+O(N^{-4}).
$$

For $N=20$ the correction is $1/8000=0.0125$ percent of $G$. The two ties should cost 0.2625 and 0.2375 percent; their full values are 0.2626 percent at $x=19.5064$ and 0.2377 percent at $x=20.5061$.

The correction has two contributions of opposite sign. At the shorter tie the half-integer estimate $\xi=-\tfrac12$ gives $4\xi^2(1-3\xi/N)=1+3/(2N)$. But the tie lies at

$$
x=\sqrt{(N-\tfrac12)^2+\tfrac14}\simeq N-\frac12+\frac1{8N},
$$

so $4\xi^2\simeq1-1/(2N)$, and the product is $1+1/N$. The displacement of the tie from the half-integer therefore matters at the order kept: it removes a third of the correction that the $N$-period wave has at the half-integer. At the half-integer itself that wave is not the best one: $N-1$ periods cost only about $(1+1/(2N))/N^2$.

## A bound for every length

The tie formula also bounds the penalty between ties. Let $y=x^2$. The integer $n\ge1$ is best for $n^2-n+\tfrac12\le y\le n^2+n+\tfrac12$. With $d=y-n^2$, the difference between penalty and proposed bound, multiplied by $x^4$, is

$$
d^2-y+\frac14=d^2-d-n^2+\frac14
=\left(d-n-\frac12\right)\left(d+n-\frac12\right).
$$

Within the interval, $-n+\tfrac12\le d\le n+\tfrac12$. The first factor is not positive and the second is not negative. Hence

$$
p(x)\le\frac1{x^2}-\frac1{4x^4},\qquad x\ge\frac1{\sqrt2},
$$

with equality at the ties. For a shorter box the uniform state $n=0$ has the lowest stiffness; then $p=1$ and the whole gain is lost.

The asymptotic form is already useful for short boxes. For lengths within half a wavelength of $N$, the worst case is the shorter tie. At $N=5$ the leading term gives 4 percent, the first correction raises this to 4.8 percent, and the search gives 4.82 percent. At $N=10$ the corresponding numbers are 1, 1.1 and 1.10 percent.

If the length is not chosen with the wavelength in mind, the average may be more relevant than the worst case. For $\xi$ spread evenly between $-\tfrac12$ and $\tfrac12$, the leading-order mean is

$$
\int_{-1/2}^{1/2}\frac{4\xi^2}{N^2}\,d\xi
=\frac4{N^2}\,\frac1{12}=\frac1{3N^2},
$$

one third of the worst value.

## What the penalty does near onset

Take $a=\alpha(T-T_0)$, with the other coefficients independent of temperature. In mean field the modulation starts when the lowest allowed stiffness vanishes:

$$
\alpha(T-T_0)-G(1-p)=0,\qquad T=T_0+\frac{G(1-p)}\alpha .
$$

The box thus lowers the onset by $\delta T=pG/\alpha$.

To find the energy below onset, add $(b/4)P^4$ with $b>0$. Since $\langle\cos^4\rangle=3/8$, one wave has

$$
f=\frac A4s+\frac{3b}{32}s^2,\qquad s=P_1^2 .
$$

For $A<0$, the condition $df/ds=A/4+3bs/16=0$ gives $s=-4A/(3b)$, and

$$
f=-\frac{A^2}{3b}+\frac{A^2}{6b}=-\frac{A^2}{6b}.
$$

At a depth $\Delta T$ below the onset of the unconstrained state, that state has $A=-\alpha\Delta T$, while the boxed one has $A=-\alpha(\Delta T-\delta T)$. At fixed temperature the fraction of condensation energy lost is

$$
\ell=1-\left(1-\frac{\delta T}{\Delta T}\right)^2
=\frac{2\,\delta T}{\Delta T}-\left(\frac{\delta T}{\Delta T}\right)^2 .
$$

The penalty is small against $G$, but the condensation energy is set by the much smaller difference between $G$ and $a$. For $\Delta T\le\delta T$ the boxed modulation does not form, and the loss is complete.

## Example with rough material parameters

The following rounded parameters are in the regime of the incommensurate ferroelectric Sn₂P₂Se₆: $\alpha=1.6\times10^6$ J m/(C² K), $g=6\times10^{-10}$ J m³/C² and $h=2\times10^{-27}$ J m⁵/C². They give

$$
q_0=\sqrt{\frac{6\times10^{-10}}{4\times10^{-27}}}\ \mathrm{m^{-1}}
=0.387\ \mathrm{nm^{-1}},\qquad \lambda_0=16.2\ \mathrm{nm},
$$

$$
G=\frac{(6\times10^{-10})^2}{8\times10^{-27}}
=4.5\times10^7\ \mathrm{J\,m/C^2},\qquad \frac G\alpha=28.1\ \mathrm K .
$$

Twenty wavelengths make a box of 324 nm. In the worst box between 19.5 and 20.5 wavelengths,

$$
\delta T=0.002626\times28.12\ \mathrm K=0.074\ \mathrm K .
$$

One kelvin below onset the plain quartic model loses $2(0.0739)-(0.0739)^2=0.142$, or 14 percent, of its condensation energy.

This suggests a length rule for an untuned box in the same model. If the loss is to stay below a small fraction $\epsilon$, the leading terms require $2G/(\alpha\Delta T N^2)\le\epsilon$, or

$$
N\ge\sqrt{\frac{2G}{\epsilon\,\alpha\,\Delta T}} .
$$

For $\epsilon=0.01$ and $\Delta T=1$ K this is $\sqrt{5625}=75$ wavelengths. The full formula gives a worst loss of 1.01 percent there, so 76 are needed to stay below the limit. With the modulation direction fixed, tuning the length is then the cheaper course.

The one-wave energy was tested against a minimization over 141 Fourier amplitudes, started from perturbed single waves and from random states. With $b=5\times10^8$ J m⁵/C⁴, $x=20.5061$ and a depth of 1 K, one wave gives $-743.06$ J/m³ and the lowest free result is $-743.16$ J/m³. The difference, about 0.01 percent, comes from the third harmonic; mixing the two neighbouring waves raises the energy.

## Terms beyond the plain quartic

For the material example the quartic coefficient is taken as $b=-5\times10^8$ J m⁵/C⁴. The energy then also needs $(\eta/2)P^2P'^2+(\gamma/6)P^6$, with $\eta=1.2\times10^{-8}$ J m⁷/C⁴ and $\gamma=8\times10^{10}$ J m⁹/C⁶. Using $\langle\cos^2\sin^2\rangle=1/8$ and $\langle\cos^6\rangle=5/16$, the one-wave energy is

$$
f=\frac A4s+\left(\frac{3b}{32}+\frac{\eta q^2}{16}\right)s^2+\frac{5\gamma}{96}s^3 .
$$

The $\eta$ term makes short waves more expensive as the amplitude grows. With $u=q^2/q_0^2$, the part that depends on $u$ is $G(u-1)^2s/4+\eta q_0^2us^2/16$. Setting its derivative at fixed $s$ to zero gives

$$
u-1=-\frac{\eta q_0^2s}{8G}.
$$

At 1 K the amplitude is 5.0 µC/cm², so $s\simeq2.5\times10^{-3}$ C²/m⁴ and $u-1\simeq-0.0125$. The preferred wavevector falls by half of this, 0.63 percent, which is 0.125 period in a box of twenty. The worst box in the same window moves to $x=19.62$, and its loss is 13 percent instead of 14.

A box tuned to $20\lambda_0$ is consequently no longer free of penalty. Completing the square in $u$ shows that, at fixed $s$, the energy exceeds its minimum by $G(u-u_*)^2s/4$, where $u_*$ is the preferred value just found. At $u=1$ the factor $G(1-u_*)^2$ is about $4(0.00626)^2G=7.1\times10^3$ J m/C². Multiplied by $s/4$ this is 4.4 J/m³ (4.3 once the amplitude readjusts), or 0.8 percent of the condensation energy of 529 J/m³. A tuned box should follow the wavelength at the temperature of the calculation.

Other neglected effects can be estimated for the same example:

- **Lattice discreteness.** As one representative dispersion, replace $q^2$ by $(2/c)^2\sin^2(qc/2)$ with a repeat $c=1$ nm, keeping $g$ and $h$. The preferred wavevector rises by 0.64 percent, about as much as the $\eta$ term lowers it, so a tuned box should use the wavelength of the discrete model. With lengths measured in that wavelength, the worst penalty changes only from 0.263 to 0.256 percent of $G$.
- **Electrostriction.** A rough coefficient of 0.1 m⁴/C² gives a strain of $1.25\times10^{-4}$, equivalent to 0.0025 period if the box is free to change its length. Holding the mean strain at zero is a much larger effect: if $b$ refers to zero stress and the elastic modulus is $5\times10^{10}$ Pa, the added elastic energy lowers the condensation energy at 1 K by more than 40 percent.
- **Thermal energy.** For a reference volume of (324 nm)³ at 220 K, the worst mismatch at 1 K below onset costs about 780 $k_BT$, with the modulation direction fixed. With isotropic gradient terms a cube of this size admits tilted waves, and the cost is then far smaller. For a fixed length, this ratio falls in proportion to the cross-section.

## The box and the crystal

In Sn₂P₂Se₆ the modulated phase occupies an interval of very roughly 30 K near 200 K, and its wavelength is of order 10 nm. The model's 16 nm is of the same order, but its modulated phase extends more than 70 K below onset before the uniform ferroelectric state has the lower energy. The example is therefore meant only for the region near onset, and even there its figures in kelvin are rough. Lowering $g$ to $4\times10^{-10}$ J m³/C² with the other coefficients unchanged brings the interval to about 30 K and the wavelength to 20 nm. Then $G/\alpha=12.5$ K, the onset shift is 0.033 K, the plain quartic loss at 1 K is 6.5 percent, and the leading length rule gives 50 wavelengths instead of 75. The periodic constraint, however, belongs to the calculation. A real crystal has surfaces, and its modulation need not close on itself. Even if it had to, a length of 1 mm would hold about $6\times10^4$ wavelengths, and $1/N^2$ would be about $3\times10^{-10}$. The shift of 0.07 K is therefore a finite-box error, not a prediction for a bulk sample. Defects and pinning can hold a real wave away from its preferred wavevector, and critical fluctuations can alter the mean-field onset; neither effect is estimated here. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
INPUTS (rough, rounded)
alpha = 1.60e+06 J m/(C^2 K)
g = 6.00e-10 J m^3/C^2, h = 2.00e-27 J m^5/C^2
b = -5.00e+08 J m^5/C^4, eta = 1.20e-08 J m^7/C^4
gamma = 8.00e+10 J m^9/C^6
onset temperature = 220 K, depth = 1.0 K
SCALES
preferred wavevector q0 = 0.3873 1/nm
wavelength = 16.22 nm
box of 20 wavelengths = 324.5 nm
net gradient gain G = 4.500e+07 J m/C^2
G/alpha = 28.12 K
PENALTY AS PERCENT OF G
estimate 1/N^2 = 0.2500 %
relative mismatch 1/(2N) = 2.50 %
that mismatch, q too large: 0.2563 %
that mismatch, q too small: 0.2438 %
tie of 19 and 20 periods: x = 19.5064, 0.2626 %
tie of 20 and 21 periods: x = 20.5061, 0.2377 %
1/N^2 against g q0^2 alone = 0.1250 %
x, penalty from operator (%), from integer search (%)
  19.5064  0.2625  0.2626
  19.7500  0.0648  0.0649
  20.0000  0.0000  0.0000
  20.2500  0.0603  0.0602
  20.5061  0.2375  0.2377
N, worst x within N +- 0.5, worst penalty (%), 1/N^2 (%)
  5  4.5277  4.8184  4.0000
  10  9.5131  1.1019  1.0000
  20  19.5064  0.2626  0.2500
  40  39.5031  0.0641  0.0625
CONSEQUENCES (worst box, 19.5 to 20.5 wavelengths)
stiffness penalty = 1.182e+05 J m/C^2
onset lowered by = 0.0739 K
condensation energy lost, plain quartic = 14.23 %
plain quartic test, b = 5.0e+08 J m^5/C^4, x = 20.5061:
  one wave -743.064, free -743.160 J/m^3
NEGLECTED EFFECTS
amplitude, all terms = 4.99 uC/cm2
condensation energy, all terms = -529.14 J/m^3
preferred wavevector shift = -0.626 %
shift in fitted periods = -0.125
worst box, all terms: x = 19.6217, loss 13.10 %
  one wave -459.844, free -460.668 J/m^3
lattice repeat 1.0 nm: worst penalty 0.2560 %
electrostriction 0.10 m^4/C^2: strain 1.25e-04, 0.0025 periods
energy gap of cubic box / thermal energy = 779
```
